# Upsampling and the reference-corrected melting temperature

**Upsampling** means evaluating an expensive potential energy on snapshots drawn from a run with a cheap one. Here the cheap reference, labelled 0, is an embedded-atom (EAM) potential for copper. The target, labelled 1, is density-functional theory (DFT). The aim is the target's melting temperature, given the reference's melting temperature $T_0$ at pressure $p$.

## Premises and conventions

1. The nuclei are classical. Each phase holds $N$ atoms, and both potentials use the same masses.
2. For each phase, the configuration integral runs over one region of configurations, the same for both potentials and fixed in coordinates scaled by the cell.
3. $U_0$ and $U_1$ are the total potential energies of the cell, and $\Delta U=U_1-U_0$. If the DFT electrons are thermal, $U_1$ is their free energy at temperature $T$ for fixed nuclei.
4. $\langle\cdot\rangle_0$ is the canonical average over the reference ensemble at fixed $V$ and $T$. We write $\beta=1/kT$, $y=\Delta U-\langle\Delta U\rangle_0$ and $\sigma^2=\langle y^2\rangle_0$.
5. $\Delta$ before $F$ or $G$ means target minus reference within one phase. Indices $l$ and $s$ denote liquid and solid.
6. Between the volume of the reference run and the target's equilibrium volume, the target's volume is linear in pressure.
7. Between the two melting temperatures, the target's entropy of melting is constant.

## Step 1: free energy at fixed volume

The momentum integrals are equal and cancel, so the free-energy difference is a ratio of configuration integrals:

$$\Delta F=-kT\ln\frac{\int e^{-\beta U_1}\,dR}{\int e^{-\beta U_0}\,dR}.$$

Writing $e^{-\beta U_1}=e^{-\beta\Delta U}e^{-\beta U_0}$ turns the ratio into a reference average:

$$\Delta F=-kT\ln\langle e^{-\beta\Delta U}\rangle_0 .$$

Take the mean out of the exponent and expand in $y$, using $\langle y\rangle_0=0$:

$$\langle e^{-\beta\Delta U}\rangle_0=e^{-\beta\langle\Delta U\rangle_0}\left(1+\frac{\beta^2\sigma^2}{2}-\frac{\beta^3\langle y^3\rangle_0}{6}+\dots\right).$$

The logarithm of the bracket equals $\beta^2\sigma^2/2-\beta^3\langle y^3\rangle_0/6$ through third order. Multiplying by $-kT$ gives

$$\Delta F=\langle\Delta U\rangle_0-\frac{\sigma^2}{2kT}+\frac{\langle y^3\rangle_0}{6(kT)^2}+\dots$$

If $\Delta U$ is Gaussian in the reference ensemble, completing the square gives $\langle e^{-\beta y}\rangle_0=e^{\beta^2\sigma^2/2}$. The series then ends after the variance term:

$$\Delta F=\langle\Delta U\rangle_0-\frac{\sigma^2}{2kT}.\tag{1}$$

## Step 2: from fixed volume to fixed pressure

The reference run has the volume $V$ at which the reference pressure is $p$. At this same volume the target has another pressure, $p_1=p+\Delta p$. The definition $G=F+pV$ gives

$$G_0(p)=F_0(V)+pV,\qquad G_1(p_1)=F_1(V)+p_1V .$$

To bring the target back to $p$, integrate $(\partial G_1/\partial p)_T=V_1$:

$$G_1(p)=G_1(p_1)-\int_p^{p_1}V_1(p')\,dp' .$$

By premise 6, $V_1(p')=V[1+\kappa_T(p_1-p')]$, where $\kappa_T$ is the target's isothermal compressibility at $V$. The integral is therefore $V\Delta p+V\kappa_T(\Delta p)^2/2$. Subtracting $G_0(p)$, the terms linear in $\Delta p$ cancel:

$$\Delta G=\Delta F+V\Delta p-V\Delta p-\frac{V\kappa_T(\Delta p)^2}{2}=\Delta F-\frac{V\kappa_T(\Delta p)^2}{2}.\tag{2}$$

Since $\kappa_T>0$ in a stable phase, the pressure term makes $\Delta G$ smaller than $\Delta F$ for either sign of $\Delta p$.

**Getting $\Delta p$ from the snapshots.** Let $P_1=NkT/V-\partial U_1/\partial V$, with the derivative taken at fixed scaled coordinates. The target pressure is the average of $P_1$ over the *target* ensemble. Reweighting the reference snapshots and expanding to first order in $y$ gives

$$p_1=\frac{\langle P_1e^{-\beta y}\rangle_0}{\langle e^{-\beta y}\rangle_0}\approx\langle P_1\rangle_0-\beta\langle P_1y\rangle_0 .$$

The plain mean of $P_1$ over the snapshots thus misses a covariance term that is of first order in $\Delta U$.

## Step 3: shift of the melting temperature

At $T_0$ and $p$ the reference phases coexist, so $G_0^l=G_0^s$. The target's difference at the same temperature and pressure is then

$$G_1^l-G_1^s=\Delta G_l-\Delta G_s .$$

Because $(\partial G/\partial T)_p=-S$, premise 7 gives at $T_0+\tau$

$$G_1^l-G_1^s=\Delta G_l-\Delta G_s-(S_l-S_s)\,\tau ,$$

where $S_l-S_s$ is the target's entropy of melting. Coexistence in the target requires this to vanish, so $\tau=\Delta T_m$ with

$$\boxed{\Delta T_m=\frac{\Delta G_l-\Delta G_s}{S_l-S_s}}\tag{3}$$

Three consequences follow:

- **Sign.** With $S_l>S_s$, a target that raises the liquid's $G$ more than the solid's melts at a higher temperature.
- **Energy zero.** Adding a constant per atom to $U_1$ changes $\Delta G_l$ and $\Delta G_s$ equally, so it drops out. Both phases must be counted for the same number of atoms.
- **Which entropy.** The target's entropy of melting differs from the reference's by $-\partial(\Delta G_l-\Delta G_s)/\partial T$, which is of first order in $\Delta U$. Using the reference's value in (3) therefore changes $\Delta T_m$ at second order, the same order as the variance and pressure terms.

## Step 4: how many snapshots

Take $n\gg1$ statistically independent snapshots with Gaussian $\Delta U$. Estimate (1) from their sample mean and sample variance. The error of the sample mean is the average of $y_i$. The error of the sample variance is the average of $y_i^2-\sigma^2$, up to a term of order $1/n$. To leading order, the error of $\Delta F$ is therefore the average over snapshots of

$$\psi_i=y_i-\frac{y_i^2-\sigma^2}{2kT}.$$

The cross term in $\langle\psi^2\rangle_0$ contains odd moments of $y$ and vanishes. The Gaussian fourth moment $3\sigma^4$ gives $\langle(y^2-\sigma^2)^2\rangle_0=2\sigma^4$. Hence

$$\langle\psi^2\rangle_0=\sigma^2+\frac{\sigma^4}{2(kT)^2}.$$

The average of $n$ independent terms has variance $\langle\psi^2\rangle_0/n$. Setting this equal to $\varepsilon^2$, the squared standard error wanted for the whole cell, gives

$$n=\frac{\sigma^2}{\varepsilon^2}\left(1+\frac{\sigma^2}{2(kT)^2}\right).\tag{4}$$

For $\sigma\ll kT$ this reduces to $n=\sigma^2/\varepsilon^2$. The bracket is the price of estimating the variance term from the same snapshots. For a standard error $\varepsilon_a$ per atom, insert $\varepsilon=N\varepsilon_a$.

## Numerical illustration: EAM to DFT for a model of copper

All inputs below are assumed parameters of a copper-like model, so the result belongs to the model. The external pressure is zero, and the reference melts at an assumed $T_0$ of 1300 K. Each phase has an assumed 108 atoms. The target's entropy of melting is assumed to be 1.2 $k$ per atom. $\Delta U$ is assumed Gaussian in both phases.

| Assumed input | Solid | Liquid |
|---|---|---|
| $\langle\Delta U\rangle_0/N$ (meV) | 4 | 9 |
| $\sigma$ of the whole cell (eV) | 0.1 | 0.15 |
| $V/N$ (Å$^3$) | 12.5 | 13 |
| $1/\kappa_T$ (GPa) | 100 | 70 |
| $\Delta p$ (GPa) | 1 | 1.5 |

With $kT_0$ = 112 meV, equations (1) and (2) give, per atom:

| Result (meV per atom) | Solid | Liquid |
|---|---|---|
| $\sigma^2/(2NkT_0)$ | 0.413 | 0.930 |
| $\Delta F/N$ | 3.59 | 8.07 |
| $V\kappa_T(\Delta p)^2/(2N)$ | 0.390 | 1.30 |
| $\Delta G/N$ | 3.20 | 6.77 |

The difference $(\Delta G_l-\Delta G_s)/N$ is 3.57 meV, and the entropy of melting is 0.103 meV/K per atom. Equation (3) then gives

$\Delta T_m$ = 34.5 K,

so the target of this model melts at 1335 K. Leaving out the pressure terms would give a larger shift of 43.4 K.

For an assumed standard error $\varepsilon_a$ of 0.1 meV per atom in each $\Delta F$, equation (4) asks for about 120 independent snapshots of the solid and 366 of the liquid. The two runs are independent, so their errors add in quadrature. Their contribution to the standard error of $\Delta T_m$ is $\sqrt2\,N\varepsilon_a/(S_l-S_s)$ = 1.37 K.